# Twist angle and the light cone of K-K interlayer excitons

## Problem

Two hexagonal semiconductor monolayers, each with lattice constant $a=0.33$ nm, are stacked with a small twist $\theta$. An interlayer exciton has its electron at a Brillouin-zone corner K of one layer and its hole at the corresponding corner of the other. It emits at $E=1.4$ eV. Treat the layers as rigid and periodic, and leave out phonons and disorder.

1. Find the in-plane wavevector that a photon must carry away if the exciton has zero centre-of-mass kinetic energy.
2. Show that a twist of about $0.03^\circ$ moves this exciton outside the vacuum light cone. Decide the cases $0.030^\circ$ and $0.035^\circ$ separately.
3. Express the condition through the moiré period and the vacuum wavelength.
4. The moiré also creates a potential for the exciton. Does the threshold survive a potential of 50 meV from valley to peak?

## Hints

- Zero kinetic energy does not mean zero crystal momentum. Measure the exciton momentum from the energy minimum.
- Each layer conserves crystal momentum only up to its own reciprocal lattice vectors. Write the interlayer matrix element as a double lattice sum and do one sum at a time.
- A vector of length $v$ rotated by $\theta$ moves by $2v\sin(\theta/2)$.
- A photon in vacuum has $q^2+k_z^2=(E/\hbar c)^2$. Ask when $k_z$ is real.
- For part 4, expand the potential about its minimum and compare the momentum spread of the ground state with the corner shift.

## Full solution

### Exciton momentum

Let $\mathbf K_e$ and $\mathbf K_h$ be the two zone corners, and let $\mathbf k_h$ be the wavevector of the missing valence electron. The hole then carries the opposite momentum. With effective masses $m_e$, $m_h$ and $M=m_e+m_h$, write

$$\mathbf k_e=\mathbf K_e+\frac{m_e}{M}\mathbf P+\mathbf k,\qquad \mathbf k_h=\mathbf K_h-\frac{m_h}{M}\mathbf P+\mathbf k .$$

Measured from the corners, the electron has wavevector $m_e\mathbf P/M+\mathbf k$ and the hole $m_h\mathbf P/M-\mathbf k$. Their sum is $\mathbf P$. The kinetic energy is

$$\frac{\hbar^2}{2m_e}\Big(\frac{m_e}{M}\mathbf P+\mathbf k\Big)^2+\frac{\hbar^2}{2m_h}\Big(\frac{m_h}{M}\mathbf P-\mathbf k\Big)^2=\frac{\hbar^2P^2}{2M}+\frac{\hbar^2k^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h},$$

because the cross terms $+\hbar^2\mathbf P\cdot\mathbf k/M$ and $-\hbar^2\mathbf P\cdot\mathbf k/M$ cancel. Zero centre-of-mass kinetic energy therefore means $\mathbf P=0$. The bound state is a superposition of many $\mathbf k$, but all its components share the same difference

$$\mathbf k_e-\mathbf k_h=\Delta\mathbf K+\mathbf P,\qquad \Delta\mathbf K=\mathbf K_e-\mathbf K_h .$$

### Momentum conservation between two lattices

Let $\mathbf R$ run over the $N$ sites of the electron layer and $\mathbf R'$ over those of the hole layer. Assume that the interlayer coupling $t$ depends only on the in-plane displacement between sites. For emission of a photon with in-plane wavevector $\mathbf q$, the amplitude is

$$\mathcal M=\frac1N\sum_{\mathbf R'}e^{-i(\mathbf k_h+\mathbf q)\cdot\mathbf R'}\sum_{\mathbf R}t(\mathbf R'-\mathbf R)\,e^{i\mathbf k_e\cdot\mathbf R}.$$

The photon phase is taken at the hole-layer site. Taking it elsewhere on the bond changes the function $t$, not the structure of the sums. Insert

$$t(\mathbf r)=\int\!\frac{d^2p}{(2\pi)^2}\,\tilde t(\mathbf p)\,e^{i\mathbf p\cdot\mathbf r},\qquad \sum_{\mathbf R}e^{i(\mathbf k_e-\mathbf p)\cdot\mathbf R}=\frac{(2\pi)^2}{\Omega}\sum_{\mathbf G_e}\delta(\mathbf p-\mathbf k_e-\mathbf G_e),$$

where $\Omega$ is the cell area and $\mathbf G_e$ are the reciprocal vectors of the electron layer. The inner sum becomes

$$\frac1\Omega\sum_{\mathbf G_e}\tilde t(\mathbf k_e+\mathbf G_e)\,e^{i(\mathbf k_e+\mathbf G_e)\cdot\mathbf R'} .$$

The remaining sum over $\mathbf R'$ vanishes unless its total phase is a reciprocal vector $\mathbf G_h$ of the hole layer:

$$\mathbf k_e+\mathbf G_e=\mathbf k_h+\mathbf q+\mathbf G_h .$$

This rule was tested by direct summation for a Gaussian $t$ on a periodic commensurate bilayer with 63 sites per layer. With $\mathbf k_e$ and $\mathbf q$ fixed, 121 values of $\mathbf k_h$ were tried. The direct sums agreed with the formula in the 16 allowed cases and vanished in the 105 forbidden ones, to within $10^{-9}$ of the peak coupling.

For $\mathbf P=0$ the photon must carry

$$\mathbf q=(\mathbf K_e+\mathbf G_e)-(\mathbf K_h+\mathbf G_h).$$

### The shortest photon wavevector

Let $\mathcal R$ be the rotation by $\theta$, so that $\mathbf K_e=\mathcal R\mathbf K_h$. First take matching reciprocal vectors, $\mathbf G_e=\mathcal R\mathbf G_h$. With $\mathbf v=\mathbf K_h+\mathbf G_h$,

$$|\mathbf q|^2=|\mathcal R\mathbf v-\mathbf v|^2=2v^2(1-\cos\theta)=4v^2\sin^2(\theta/2).$$

The shortest $\mathbf v$ are the three equivalent corners, of length $K=4\pi/(3a)$. Hence

$$|\mathbf q|_{\min}=|\Delta\mathbf K|=2K\sin(\theta/2).$$

A search over explicit lattice vectors gives the next lengths as 2.000 and 2.646 times this one, so these umklapp processes lie further out.

Non-matching vectors add a reciprocal vector of length at least $4\pi/(\sqrt3a)=\sqrt3K$. The rotation must cancel this almost completely, which requires $2\sin(\theta/2)\,v\ge\sqrt3K-E/\hbar c$. At the threshold found below this means $v\gtrsim3000K$, and at $1^\circ$ still $v\gtrsim 99K$. For a coupling that is smooth on the atomic scale, $\tilde t$ is negligible there. At twists of many degrees this argument weakens, so the result is one for small twists.

The same shift applies near $60^\circ$ if $\theta$ is measured from $60^\circ$. That rotation maps the set of six corners onto itself, with the K of one layer now beside the K′ of the other.

### The light cone

Outside the bilayer the field varies as $e^{i\mathbf q\cdot\boldsymbol\rho+ik_zz}$, with

$$k_z^2=q_0^2-q^2,\qquad q_0=\frac{E}{\hbar c}.$$

For $q>q_0$, $k_z$ is imaginary and the field decays away from the layers. The exciton is outside the light cone when $2K\sin(\theta/2)>q_0$, that is, above

$$\theta_c=2\arcsin\frac{q_0}{2K}=2\arcsin\frac{3aE}{8\pi\hbar c}.$$

The numbers are

$$q_0=\frac{1.4}{197.327}=0.007095\ \text{nm}^{-1},\qquad K=\frac{4\pi}{3(0.33)}=12.693\ \text{nm}^{-1}.$$

At this small angle $\theta_c\simeq q_0/K=5.589\times10^{-4}$ rad, or

$$\theta_c=0.032^\circ .$$

The angle is small because an optical wavevector is nearly 1800 times shorter than the distance from the zone centre to its corner.

At $0.030^\circ$ the shift is $0.006646\ \text{nm}^{-1}$, or $0.937\,q_0$. The exciton is still inside the cone, and emission is allowed at a polar angle $\arcsin(0.937)\approx69.5^\circ$ from the normal. At $0.035^\circ$ the shift is $0.007754\ \text{nm}^{-1}$, or $1.093\,q_0$, and the exciton is outside. "About $0.03^\circ$" is thus correct as a rounded threshold.

Being inside the cone is necessary for emission, not sufficient. The amplitude may still vanish through spin, valley or stacking symmetry. In a medium of refractive index 2.1 the cone is wider and the threshold for radiating into that medium is $0.067^\circ$. If all interfaces are planar, however, $\mathbf q$ is conserved across them, and escape into vacuum still requires $q<q_0$.

### The moiré period

The moiré reciprocal vectors are differences $\mathcal R\mathbf b-\mathbf b$, of length $g=2\sin(\theta/2)\,4\pi/(\sqrt3a)$. A hexagonal lattice with this $g$ has period

$$L=\frac{4\pi}{\sqrt3\,g}=\frac{a}{2\sin(\theta/2)},\qquad\text{so}\qquad |\Delta\mathbf K|=\frac{4\pi}{3a}\,\frac aL=\frac{4\pi}{3L}.$$

With $q_0=2\pi/\lambda$, the condition $|\Delta\mathbf K|>q_0$ becomes

$$L<\tfrac23\lambda .$$

For $\lambda=885.6$ nm the critical period is 590 nm. The free-exciton argument therefore needs an exciton that is coherent over at least hundreds of nanometres. Close to the threshold it needs more: at $0.035^\circ$ the shift exceeds $q_0$ by only $0.00066\ \text{nm}^{-1}$, and the inverse of this excess is about 1.5 µm.

### The moiré potential

Take the simplest potential with the moiré symmetry,

$$V(\mathbf r)=-2V_1\sum_{j=1}^3\cos(\mathbf g_j\cdot\mathbf r),$$

with three vectors of length $g$ at $120^\circ$ to one another. Its minimum is $-6V_1$. Its maximum is $+3V_1$, reached where every cosine equals $-1/2$. Hence $9V_1=50$ meV and $V_1=5.56$ meV. Near the minimum, $\sum_j(\mathbf g_j\cdot\mathbf r)^2=\tfrac32g^2r^2$ gives

$$V\simeq-6V_1+\tfrac32V_1g^2r^2 .$$

Equating the second term to $\tfrac12M\omega^2r^2$ gives $(\hbar\omega)^2=3V_1g^2\hbar^2/M$.

At the threshold $g=\sqrt3|\Delta\mathbf K|=\sqrt3q_0$. Define $T_0=\hbar^2q_0^2/2M$, which is 0.00192 meV for an exciton mass of one free-electron mass. Then

$$\hbar\omega=\sqrt{18V_1T_0}=\sqrt{18(5.56)(0.00192)}\approx0.438\ \text{meV}.$$

The ground state in a single well, $\propto e^{-r^2/2\ell^2}$ with $\ell^2=\hbar/M\omega$, has the momentum distribution $e^{-\ell^2P^2}$. Emission along the normal ($\mathbf q=0$) uses the component $\mathbf P=-\Delta\mathbf K$. Its weight relative to the peak is

$$e^{-\ell^2q_0^2}=e^{-2T_0/\hbar\omega}=e^{-0.0088}\approx0.991 .$$

In the full periodic potential the eigenstates are Bloch waves. One with crystal momentum $\boldsymbol\kappa$ contains only the momenta $\mathbf P=\boldsymbol\kappa+\mathbf g$, where $\mathbf g$ is any moiré reciprocal vector. The wells are 590 nm apart, far more than the width of the ground state, so tunnelling between them is negligible and the lowest band is flat. An exciton placed in one well therefore stays there, as a superposition of the Bloch waves of all $\boldsymbol\kappa$. Diagonalisation at $\boldsymbol\kappa=-\Delta\mathbf K$ gives a zero-point energy of 0.437 meV. The weight of $\mathbf P=-\Delta\mathbf K$ in that state, divided by the weight of $\mathbf P=0$ in the state with $\boldsymbol\kappa=0$, is again 0.991. The localisation length is 13 nm, against $1/q_0=141$ nm. These digits belong to this shape of potential. Adding a common phase of $30^\circ$ or $60^\circ$ to the three cosines, at the same 50 meV depth, lowers the zero-point energy to 0.38 or 0.31 meV and raises the length to 14 or 16 nm, while the weight ratio stays near 0.99. An exciton localised in one well has momentum components throughout the light cone, so the momentum threshold does not survive for it. How strongly it emits still depends on the stacking at the well, because the amplitudes from the three equivalent corners interfere. With the scalar coupling $t$ used here, they add up if the well lies where sites of the two layers coincide, and nearly cancel if it lies at either of the other two symmetric stackings. A single Bloch wave with $\boldsymbol\kappa=0$ would still obey the threshold, because none of its photon wavevectors $\Delta\mathbf K+\mathbf g$ is shorter than $|\Delta\mathbf K|$, but such a state must be coherent over many wells.

### Comparison with a real bilayer

The given $a$ and $E$ are roughly those of MoSe$_2$/WSe$_2$. The exciton mass and the potential depth are rough values for the same regime. Rigidity is the assumption that fails most directly: at twists this small, real layers tend to relax into commensurate domains. Inside an ideal domain the local twist and mismatch vanish, $\Delta\mathbf K=0$, and the threshold loses its meaning. The value $0.032^\circ$ is therefore a momentum scale for free excitons in rigid layers, not a prediction of the angle at which a sample turns dark.

## Variation 1: unequal lattice constants

Let the electron layer have lattice constant $a(1+\delta)$, so that $K_h=K$ and $K_e=K/(1+\delta)$. The cosine rule gives

$$|\Delta\mathbf K|^2=K_e^2+K_h^2-2K_eK_h\cos\theta=(K_h-K_e)^2+4K_eK_h\sin^2(\theta/2).$$

The minimum lies at $\theta=0$ and equals $K\delta/(1+\delta)$. Setting it equal to $q_0$, with $x=q_0/K$, gives

$$\delta_c=\frac{x}{1-x}=0.056\% .$$

A rough mismatch of 0.1% for MoSe$_2$/WSe$_2$ gives a least shift of $0.0127\ \text{nm}^{-1}$, or $1.79\,q_0$. In rigid layers with this mismatch, the zero-kinetic-energy exciton is already outside the cone at zero twist, and a small twist moves it further out.

## Variation 2: a thermal gas of free excitons

Return to equal lattices without a moiré potential. Let the gas be dilute, with a density per spin-valley state well below $Mk_BT/2\pi\hbar^2$. For an exciton mass of one free-electron mass this limit is about $7\times10^{10}\ \text{cm}^{-2}$ at 4 K; near or above it, Bose statistics matter. At temperature $T$ the normalised Boltzmann distribution is

$$f(\mathbf P)=\frac{\hbar^2}{2\pi Mk_BT}\,e^{-\hbar^2P^2/2Mk_BT}.$$

An exciton can radiate through a given corner if $\mathbf P$ lies in a disc of radius $q_0$ centred at $-\Delta\mathbf K$. The disc is small on the thermal scale, so its population is approximately its area $\pi q_0^2$ times the density at its centre:

$$n\simeq\frac{T_0}{k_BT}\,e^{-\hbar^2|\Delta\mathbf K|^2/2Mk_BT}.$$

At 4 K, $k_BT=0.345$ meV and the prefactor is 0.0056. Integration over the disc gives 0.00555 at zero twist and 0.00552 at $\theta_c$, a drop of about 0.6%. Crossing the threshold hardly matters to the thermal gas, since the kinetic energy at the disc centre is then only about 0.6% of $k_BT$.

The population falls appreciably once the kinetic energy at the disc centre reaches $k_BT$. This happens at

$$\theta\simeq\theta_c\sqrt{k_BT/T_0}\approx0.43^\circ\ \text{at 4 K},$$

and at $3.7^\circ$ at 300 K. At $1^\circ$ and 4 K the population is 0.0045 of its zero-twist value. This fall holds only for the free gas. With the 50 meV potential of part 4, excitons at 4 K are still localised at these twists: the lowest band is about $10^{-3}$ meV wide at $1^\circ$, and the weight ratio defined there is about 0.9 at $0.43^\circ$ and 0.7 at $1^\circ$.

These are populations of one disc, not intensities. The three discs overlap near the threshold, and at zero twist their amplitudes interfere. The numerical output below lists the values used here.

## Computed results

```
lattice constant a                         0.33 nm
emission energy E                          1.4 eV
hbar c                                     197.327 eV nm
vacuum wavelength                          885.6 nm
zone-corner wavevector K                   12.693 1/nm
light-cone radius E/(hbar c)               0.007095 1/nm
ratio of light-cone radius to K            5.5894e-04
critical twist                             0.03203 deg
moire period at critical twist             590.4 nm
corner shift at 0.030 deg                  0.006646 1/nm
shift / light-cone radius at 0.030 deg     0.9368
corner shift at 0.035 deg                  0.007754 1/nm
shift / light-cone radius at 0.035 deg     1.0929
polar emission angle at 0.030 deg          69.5 deg
first umklapp shells / shortest shift      1.000 2.000 2.646
Bloch-sum test: allowed, forbidden cases   16 105
critical mismatch at zero twist            0.0559 %
assumed rough mismatch                     0.1 %
least corner shift with that mismatch      0.01268 1/nm
least shift / light-cone radius            1.79
assumed exciton mass                       1.0 m0
kinetic energy at light-cone radius        0.00192 meV
thermal energy kT at 4 K                   0.3447 meV
population of one cone, 4 K, 0.000 deg     5.548e-03
population of one cone, 4 K, 0.032 deg     5.518e-03
population of one cone, 4 K, 1.000 deg     2.482e-05
population at critical twist / at zero     0.9945
population at 1 deg / at zero              0.00447
twist where kinetic energy = kT, 4 K       0.429 deg
twist where kinetic energy = kT, 300 K     3.72 deg
assumed moire potential, valley to peak    50 meV
oscillator quantum in moire well           0.4379 meV
same from diagonalisation                  0.4372 meV
localisation length in moire well          13.19 nm
inverse light-cone radius                  140.9 nm
localised weight ratio, formula            0.99128
localised weight ratio, diagonalisation    0.99124
assumed refractive index of medium         2.1
critical twist for cone inside medium      0.0673 deg
```
